# Depolarization shift of the intersubband line in a GaAs quantum well

## Problem

A GaAs quantum well of width $L=10$ nm has infinitely high walls at $z=0$ and $z=L$. It holds $n=10^{12}\ \text{cm}^{-2}=0.01\ \text{nm}^{-2}$ electrons at zero temperature. Use the rough GaAs values $m=0.067\,m_0$ for the effective mass and $\varepsilon=10.9$ for the background dielectric constant, the same inside and outside the well. The light has its electric field along $z$ and negligible in-plane wavevector.

(a) Find the bare spacing $E_{21}=E_2-E_1$ of the two lowest subbands, and show that only the lowest is occupied.

(b) Derive the response of the electrons in the random-phase approximation (RPA), and from it the energy $\Omega$ of the lowest absorption line, keeping subbands 1 and 2.

(c) Evaluate $\Omega-E_{21}$.

(d) Estimate the error made by dropping the higher subbands.

(e) Decide how far the result carries over to a real well.

"Bare" means that the subbands are those of the empty square well. The static potential of the electrons is left out until part (e). The RPA means here that each electron responds to the applied field plus the average electrostatic field of the induced charge; exchange and correlation are left out.

## Solution

### (a) Bare subbands and their filling

The envelope functions and levels are

$$\phi_k(z)=\sqrt{\frac2L}\,\sin\frac{k\pi z}{L},\qquad E_k=k^2E_1,\qquad E_1=\frac{\pi^2\hbar^2}{2mL^2}=56.12\ \text{meV}.$$

The bare spacing is therefore

$$E_{21}=(4-1)E_1=168.37\ \text{meV}.$$

With two spin states, a two-dimensional parabolic band has $m/(\pi\hbar^2)$ states per unit area and energy. The Fermi energy, measured from $E_1$, is

$$E_F=\frac{\pi\hbar^2n}{m}=\frac{2nL^2}{\pi}E_1=\frac{2(0.01)(100)}{\pi}(56.12\ \text{meV})=35.7\ \text{meV}.$$

The second form follows from $\hbar^2/m=2L^2E_1/\pi^2$. Since $E_F<E_{21}$, only subband 1 is occupied.

The light conserves the in-plane wavevector. Because all subbands have the same in-plane mass, the in-plane kinetic energy cancels from every transition energy. All electrons thus share the energies $E_{k1}=E_k-E_1$, and the Fermi sea by itself does not broaden the line.

### (b) Response and self-consistent field

**Response to a given potential.** Let the total potential energy of an electron be $V(z)\cos\omega t$, with $V$ real, and let $W=\hbar\omega$ be the photon energy. To first order, the wavefunction along $z$ is

$$\psi=e^{-iE_1t/\hbar}\Big[\phi_1+\sum_{k\ge2}c_k(t)\phi_k\Big],\qquad i\hbar\dot c_k=E_{k1}c_k+V_{k1}\cos\omega t,$$

where $V_{k1}=\int\phi_kV\phi_1\,dz$. A first-order change of $c_1$ is a phase and does not alter the density. Insert $c_k=a\,e^{-i\omega t}+b\,e^{i\omega t}$ and match the two exponentials:

$$a=\frac{V_{k1}}{2(W-E_{k1})},\qquad b=-\frac{V_{k1}}{2(W+E_{k1})},\qquad a+b=\frac{E_{k1}V_{k1}}{W^2-E_{k1}^2}.$$

The density of one electron changes by $2\phi_1\sum_k\phi_k\,\text{Re}\,c_k$, and $\text{Re}\,c_k=(a+b)\cos\omega t$. For $n$ electrons per area, both spins included, the amplitude of the density change is

$$\delta n(z)=\sum_{k\ge2}A_k\,\phi_1(z)\phi_k(z),\qquad A_k=\frac{2nE_{k1}}{W^2-E_{k1}^2}\,V_{k1}.\tag{1}$$

**Field of the induced charge.** The induced charge density is $-e\,\delta n$. Poisson's equation for the electrostatic potential, multiplied by $-e$ to give a potential energy, reads

$$\frac{d^2V^{\rm ind}}{dz^2}=-\frac{e^2}{\varepsilon_0\varepsilon}\,\delta n(z).$$

Define

$$G_k(z)=\int_0^z\phi_1\phi_k\,dz'.$$

It vanishes at $z=0$ by definition and at $z=L$ because $\phi_1$ and $\phi_k$ are orthogonal. The induced charge is neutral as a whole, so a sheet uniform in the plane makes no field outside the well. One integration from the left wall then gives

$$\frac{dV^{\rm ind}}{dz}=-\frac{e^2}{\varepsilon_0\varepsilon}\sum_lA_lG_l(z).$$

The matrix element follows by parts, with zero boundary term:

$$V^{\rm ind}_{k1}=\int_0^L\frac{dG_k}{dz}V^{\rm ind}dz=-\int_0^LG_k\frac{dV^{\rm ind}}{dz}dz=\frac{e^2}{\varepsilon_0\varepsilon}\sum_lS_{kl}A_l,\qquad S_{kl}=\int_0^LG_kG_l\,dz.\tag{2}$$

**Closing the loop.** The total potential in (1) is $V=V^{\rm ext}+V^{\rm ind}$. Here $V^{\rm ext}$ belongs to the field present without the electrons' polarization. That field is set by the normal component of the displacement, which is continuous across the layers. With $C=e^2n/(\varepsilon_0\varepsilon)$, equations (1) and (2) give

$$(W^2-E_{k1}^2)A_k-2E_{k1}C\sum_lS_{kl}A_l=2nE_{k1}V^{\rm ext}_{k1}.\tag{3}$$

Keep $k=l=2$ and write $S=S_{22}$. Then

$$A_2=\frac{2nE_{21}V^{\rm ext}_{21}}{W^2-\Omega^2},\qquad \boxed{\Omega^2=E_{21}^2+2E_{21}CS}\tag{4}$$

The induced dipole is proportional to $A_2$, so the line of a weakly damped system lies at $\Omega$. Since $S$ is the integral of a square, $\Omega>E_{21}$: the induced charge adds an electrostatic restoring force to the oscillation.

Equation (4) also shows what happens at the bare spacing. Solve (1) for the total matrix element and insert $A_2$:

$$V_{21}=\frac{W^2-E_{21}^2}{2nE_{21}}A_2=\frac{W^2-E_{21}^2}{W^2-\Omega^2}\,V^{\rm ext}_{21}.$$

Without damping, the total matrix element is zero at $W=E_{21}$; with a damping small against $\Omega-E_{21}$ it is small but not zero. The field of the electrons cancels the applied field in the very transition that would be resonant, and no absorption line remains there. This is the local-field effect in its simplest form: the electrons respond to the total field inside the well, which differs from the applied one.

**The length $S$.** Let $x=\pi z/L$. The product formula for sines gives

$$\phi_1\phi_2=\frac2L\sin x\sin2x=\frac1L(\cos x-\cos3x),\qquad G_2=\frac1\pi\Big(\sin x-\frac{\sin3x}{3}\Big).$$

The two sines are orthogonal on $0<x<\pi$, and each squared sine integrates to $\pi/2$. With $dz=(L/\pi)dx$,

$$S=\frac{L}{\pi^3}\,\frac\pi2\Big(1+\frac19\Big)=\frac{5L}{9\pi^2}.\tag{5}$$

### (c) The numbers

With $e^2/\varepsilon_0=18.095$ eV nm,

$$C=\frac{18.095\times0.01}{10.9}\ \frac{\text{eV}}{\text{nm}}=16.60\ \frac{\text{meV}}{\text{nm}},\qquad S=\frac{5\times10}{9\pi^2}\ \text{nm}=0.563\ \text{nm},\qquad CS=9.35\ \text{meV}.$$

The relative change of the squared energy is $\alpha=2CS/E_{21}=0.111$, so

$$\Omega=E_{21}\sqrt{1+\alpha}=168.37\sqrt{1.111}\ \text{meV}=177.5\ \text{meV}.$$

The depolarization shift is

$$\Omega-E_{21}=9.1\ \text{meV},$$

which is 5.4 percent of the bare spacing. In vacuum wavelength, the line moves from 7.36 µm to 6.99 µm.

Expanding the root for small $\alpha$ gives

$$\Omega-E_{21}=CS-\frac{(CS)^2}{2E_{21}}+\dots=9.35-0.26+\dots\ \text{meV}.$$

The first term alone is thus a good estimate here. It is proportional to $nL$.

**The opposite limit.** Inserting $E_{21}$ and $S$ into (4) gives

$$2E_{21}CS=2\cdot\frac{3\pi^2\hbar^2}{2mL^2}\cdot\frac{e^2n}{\varepsilon_0\varepsilon}\cdot\frac{5L}{9\pi^2}=\frac53\,\hbar^2\omega_p^2,\qquad \omega_p^2=\frac{e^2(n/L)}{\varepsilon_0\varepsilon m}.$$

Here $\omega_p$ is the plasma frequency at the mean volume density $n/L$. If this term dominated, the two-subband line would be set mainly by the plasma frequency instead of the level spacing. The ratio $\alpha$ grows as $nL^3$, but single-subband filling limits $n$. The condition $E_F<E_{21}$ reads $2nL^2/\pi<3$, or $n<3\pi/(2L^2)$. For $L=10$ nm this is $4.7\times10^{12}\ \text{cm}^{-2}$, where $\alpha$ would be about 0.52. This well therefore stays on the side where the level spacing is the larger term. At the filling limit $\alpha$ is proportional to $L$, so wider wells can pass to the other side.

### (d) The higher subbands

Set $A_k=\sqrt{E_{k1}}\,B_k$ in (3) and divide by $\sqrt{E_{k1}}$. Without an external field, the squared line energies are the eigenvalues of the symmetric matrix

$$M_{kl}=E_{k1}^2\delta_{kl}+2C\sqrt{E_{k1}E_{l1}}\,S_{kl}.$$

The steps that led to $G_2$ give, for general $k$,

$$G_k=\frac1\pi\Big[\frac{\sin(k-1)x}{k-1}-\frac{\sin(k+1)x}{k+1}\Big].$$

Two such functions share a sine only if $l=k$ or $l=k\pm2$. Transition $1\to2$ thus couples directly to $1\to4$, through the shared $\sin3x$:

$$S_{24}=-\frac{L}{2\pi^2}\cdot\frac19=-\frac{S}{10},\qquad S_{44}=\frac{L}{2\pi^2}\Big(\frac19+\frac1{25}\Big)=0.136\,S.$$

Since $E_{41}=15E_1=5E_{21}$, the matrix elements are

$$M_{24}=-\frac{\sqrt5}{10}\,\alpha E_{21}^2,\qquad M_{44}=(25+0.68\,\alpha)E_{21}^2.$$

Second-order perturbation theory for the eigenvalue $\Omega^2$, followed by $\delta\Omega=\delta(\Omega^2)/(2\Omega)$, gives

$$\delta(\Omega^2)=-\frac{M_{24}^2}{M_{44}-\Omega^2}=-\frac{0.05\,\alpha^2E_{21}^2}{24-0.32\,\alpha}=-2.6\times10^{-5}E_{21}^2,\qquad \delta\Omega\approx-0.002\ \text{meV}.$$

Numerical diagonalization of $M$ with subbands up to $k=20$ also gives $-0.002$ meV. Within this model the two-subband formula is ample. The reasons are the large distance to the next coupled transition and the small overlap $S_{24}$.

### (e) From the model to a real well

**Static field of the electrons.** The electrons also bend the well before any light arrives. Suppose that their donors lie in equal numbers on both sides, outside the well, so that the donor fields cancel inside it. This slow field is screened by the static constant, roughly 12.9, which gives $C_s=14.03$ meV/nm. With $F(z)=\int_0^z\phi_1^2dz'=x/\pi-\sin2x/(2\pi)$, the static potential energy obeys $V_H'=-C_s(F-\tfrac12)$. To first order the spacing changes by

$$\Delta_H=\int_0^L(\phi_2^2-\phi_1^2)V_H\,dz=C_s\int_0^LD\,(F-\tfrac12)\,dz,\qquad D=\frac1\pi\Big(\frac{\sin2x}{2}-\frac{\sin4x}{4}\Big),$$

where $D$ is the running integral of $\phi_2^2-\phi_1^2=(\cos2x-\cos4x)/L$. Use $\int_0^\pi x\sin(2x)\,dx=-\pi/2$ and $\int_0^\pi x\sin(4x)\,dx=-\pi/4$. The three nonzero contributions are

$$\Delta_H=\frac{C_sL}{\pi^2}\Big(-\frac14+\frac1{16}-\frac18\Big)=-\frac{5C_sL}{16\pi^2}=-4.4\ \text{meV}.$$

The electrons raise the energy most at the centre of the well, where $\phi_1$ is large and $\phi_2$ has its node, so the spacing shrinks. Iterating the density and potential to self-consistency in a basis of 20 sine functions also gives $-4.4$ meV. Equation (4), evaluated with the resulting subbands, puts the line at 173.2 meV. It lies 9.2 meV above its own spacing, but only 4.8 meV above the spacing of the empty well. The reference spacing must therefore be named whenever a depolarization shift is quoted.

**Exchange.** A rough estimate uses the local-density exchange potential

$$v_x=-\frac{e^2}{4\pi\varepsilon_0\varepsilon}\Big(\frac{3N}{\pi}\Big)^{1/3},\qquad N(z)=n\phi_1^2(z).$$

Its static part, integrated numerically with the weight $\phi_2^2-\phi_1^2$, widens the spacing by about 2.1 meV. It also responds to the light: a density change $\delta n$ changes it by $(dv_x/dN)\,\delta n=v_x\,\delta n/(3N)$. Its 1-2 matrix element for $\delta n=A_2\phi_1\phi_2$ is $A_2X/n$, so $CS$ in (4) becomes $CS+X$ with

$$X=\frac13\int_0^L\phi_2^2v_x\,dz=-4.2\ \text{meV}.$$

With the bare spacing held fixed, the shift falls from 9.1 to about 5.1 meV. The line feels both parts of exchange, however, and their sum is only about $-2$ meV. The split into two parts depends strongly on the local approximation, which treats a thin electron layer as locally uniform. First-order Hartree-Fock theory with the same $\varepsilon$ gives about $+19$ meV for the static part and $-20$ meV for the dynamic part, with a sum of about $-1$ meV. Both estimates omit correlation.

**Walls and band shape.** The barrier of a GaAs well between AlGaAs layers grows with their aluminium content as long as the alloy has a direct gap. For an aluminium fraction near 0.3 it is roughly 250 meV, not far above the 224 meV of the model's second level. Solving the one-dimensional Schrödinger equation by finite differences, with this barrier and the same mass everywhere, gives a spacing of 93 meV instead of 168 meV. The wavefunctions spread, $S$ rises to 0.74 nm, and the RPA shift becomes 11.6 meV at the same $n$ and $\varepsilon$. Infinite walls are the assumption that moves the line most among the effects sized here.

Nonparabolicity can be modelled by $E(1+E/E_0)=\hbar^2k^2/2m$, with $k$ the total wavenumber and $1/E_0$ roughly 0.6 per eV. With infinite walls kept, it lowers the spacing by about 22 meV. It also makes the vertical transition energy at the Fermi edge about 4.5 meV smaller than at zero in-plane wavevector. The single energy $E_{21}$ used in (3) is then an approximation.

**Temperature and lattice.** At 300 K, Fermi-Dirac filling of the bare levels puts 0.3 percent of the electrons in subband 2. They contribute to the 1-2 response with opposite sign, so $n$ in $C$ becomes $n_1-n_2$, and the shift falls by less than one percent. This small effect relies on the wide spacing of the infinite well. With the 93 meV spacing found above for a finite barrier, the share is about 5 percent and the shift falls by about 10 percent, or by about 12 percent if the 2-3 transition of the thermally excited electrons is included. The lattice matters little: an undamped oscillator at the transverse phonon energy, roughly 33 meV, gives

$$\varepsilon(W)=10.9+\frac{12.9-10.9}{1-(W/33\ \text{meV})^2}=10.83$$

at the line, and a shift of 9.2 meV. Using the static constant 12.9 instead would give 7.7 meV, which is too low because the lattice cannot follow a field at this frequency.

The shift of 9.1 meV is thus the RPA answer for the stated square well. For a real GaAs/AlGaAs well of this width and density, these estimates support a depolarization shift of the order of 10 meV, with exchange lowering the line by about 1 meV. The two exchange estimates, repeated for the 250 meV barrier, give sums of about $-1.2$ meV (local density) and $-0.9$ meV (Hartree-Fock), smaller in size than the sums for infinite walls. The estimates do not support a line at 177 meV, because the finite barrier alone moves the spacing by far more than the shift.
